# Landau-Zener passage: from golden-rule capture to adiabatic transfer between traps: test program

```python
"""
Result under test: for two diabatic states with coupling V whose energy
difference is swept at the constant rate alpha, the probability of changing
diabatic state is P = 1 - exp(-2 pi g), with g = V^2/(hbar alpha).
Thermal flux through the crossing of two equal parabolas then gives an
approximate rate that runs from the golden rule (small V) to adiabatic transfer
over the diabatic barrier (large V); lowering of the barrier by V is left out.

Symbols: phonon = hbar*Omega; lam = relaxation energy; drop = energy released;
Q = mass-weighted coordinate (eV^0.5 fs); shift = distance between the minima;
kT = thermal energy; d = trap separation; kappa = decay constant of V(d).
Energies are in eV and times in fs unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

hbar = const.hbar / const.e * 1e15          # eV fs
kB = const.k / const.e                      # eV/K

# ---------- rough parameters for trap-to-trap transfer in HfO2 ----------
phonon, lam, drop, temperature = 0.025, 1.0, 0.5, 300.0
V0, depth, mass = 0.5, 1.75, 0.2
kT = kB * temperature
Omega = phonon / hbar
shift = np.sqrt(2 * lam) / Omega


def initial_energy(Q):
    return drop + 0.5 * Omega**2 * Q**2


def final_energy(Q):
    return 0.5 * Omega**2 * (Q - shift)**2


def energy_gap(Q):
    return initial_energy(Q) - final_energy(Q)


Qc = brentq(energy_gap, -3 * shift, 3 * shift)
barrier = initial_energy(Qc) - drop
step = 1e-3 * shift
force_difference = (energy_gap(Qc + step) - energy_gap(Qc - step)) / (2 * step)
assert 0 < Qc < shift
assert abs(barrier - (lam - drop)**2 / (4 * lam)) < 1e-10
assert abs(force_difference / (Omega**2 * shift) - 1) < 1e-8


def propagate(gap, coupling, t_start, t_end, steps, a, b, hb=1.0):
    """Schroedinger equation for H = [[gap/2, V], [V, -gap/2]]."""
    dt = (t_end - t_start) / steps
    for n in range(steps):
        half = 0.5 * gap(t_start + (n + 0.5) * dt)
        energy = np.sqrt(half**2 + coupling**2)
        c = np.cos(energy * dt / hb)
        s = np.sin(energy * dt / hb) / energy
        a, b = ((c - 1j * s * half) * a - 1j * s * coupling * b,
                (c + 1j * s * half) * b - 1j * s * coupling * a)
    return a, b


# ---------- test: direct sweep against the Landau-Zener probability ----------
alpha = force_difference * np.sqrt(kT)      # eV/fs at the thermal speed
sweep_V = np.array([0.003, 0.010, 0.020, 0.040, 0.060])
t_end = 40 * np.sqrt(hbar / alpha)
# Start and finish in the adiabatic states that join the diabatic states at
# infinite time; this removes most of the error of the finite time window.
mix = 0.5 * np.arctan(2 * sweep_V / (alpha * t_end))
a, b = propagate(lambda t: alpha * t, sweep_V, -t_end, t_end, 40000,
                 np.cos(mix) + 0j, -np.sin(mix) + 0j, hbar)
P_numeric = 1 - np.abs(np.cos(mix) * a + np.sin(mix) * b)**2
first_order = 2 * np.pi * sweep_V**2 / (hbar * alpha)
P_formula = -np.expm1(-first_order)
sweep_error = np.max(np.abs(P_numeric - P_formula))
assert sweep_error < 2e-4


# ---------- test: contour-integral solution of the swept equation ----------
def contour_solution(tau, g):
    u = np.arange(-16, 20, 0.004)
    direction = np.exp(-0.25j * np.pi)
    k = -0.5j + direction * u               # passes below the branch point
    angle = np.angle(k)
    angle = np.where(angle > np.pi / 2, angle - 2 * np.pi, angle)
    power = np.exp(1j * g * (np.log(np.abs(k)) + 1j * angle))
    weight = direction * 0.004
    A = np.sum(power / k * np.exp(1j * k * tau - 0.5j * k**2)) * weight
    B = -np.sum(power * np.exp(-0.5j * (k - tau)**2)) * weight / np.sqrt(g)
    return A * np.exp(-0.25j * tau**2), B * np.exp(0.25j * tau**2)


contour_error = 0.0
for g in (0.05, 0.3):
    start, end = contour_solution(-4.0, g), contour_solution(4.0, g)
    # norm expected when all the weight is in the second state at the start
    norm = 2 * np.pi * np.exp(2 * np.pi * g) / g
    assert abs((abs(start[0])**2 + abs(start[1])**2) / norm - 1) < 1e-7
    moved = propagate(lambda t: t, np.sqrt(g), -4.0, 4.0, 16000, *start)
    error = max(abs(moved[0] - end[0]), abs(moved[1] - end[1])) / np.sqrt(norm)
    contour_error = max(contour_error, error)
assert contour_error < 1e-5

# ---------- test: phase-averaged coherent double passage ----------
height = np.linspace(20, 24, 81)
window = np.hanning(81)
window /= window.sum()
V_double = 0.83
a, b = propagate(lambda t: height - 0.5 * t**2, V_double, -13.0, 13.0, 13000,
                 np.ones(81, complex), np.zeros(81, complex))
P_local = -np.expm1(-2 * np.pi * V_double**2 / (2 * np.sqrt(0.5 * height)))
double_numeric = np.sum(window * np.abs(b)**2)
double_formula = np.sum(window * 2 * P_local * (1 - P_local))
assert abs(double_numeric - double_formula) < 0.01


# ---------- test: repeated passages followed one by one ----------
def follow_passages(P, slopes):
    """Start on state 0 moving right; uphill motion returns, downhill leaves."""
    waiting, finished = {(0, 1): 1.0}, [0.0, 0.0]
    for _ in range(400):
        arriving = {}
        for (state, way), weight in waiting.items():
            for new, chance in ((state, 1 - P), (1 - state, P)):
                if slopes[new] * way > 0:
                    key = (new, -way)
                    arriving[key] = arriving.get(key, 0.0) + weight * chance
                else:
                    finished[new] += weight * chance
        waiting = arriving
    return finished[1]


for P in (0.05, 0.4, 0.9):
    assert abs(follow_passages(P, (1, -1)) - 2 * P / (1 + P)) < 1e-10
    assert abs(follow_passages(P, (1, 1)) - 2 * P * (1 - P)) < 1e-10


# ---------- rates, in 1/s ----------
def flux_rate(V, kT):
    """Thermal flux from phase-space quadrature times transfer probability."""
    Q = np.linspace(-12, 12, 4001) * np.sqrt(kT) / Omega
    ZQ = np.sum(np.exp(-(initial_energy(Q) - drop) / kT)) * (Q[1] - Q[0])
    dv = 10 * np.sqrt(kT) / 40000
    v = (np.arange(40000) + 0.5) * dv
    boltzmann = np.exp(-0.5 * v**2 / kT)
    Zv = 2 * np.sum(boltzmann) * dv
    P = -np.expm1(-2 * np.pi * V**2 / (hbar * force_difference * v))
    flux = np.sum(v * boltzmann * 2 * P / (1 + P)) * dv
    return 1e15 * flux * np.exp(-barrier / kT) / (ZQ * Zv)


def golden_rate(V, kT, released=drop):
    exponent = -(lam - released)**2 / (4 * lam * kT)
    return (1e15 * 2 * np.pi * V**2 / hbar * np.exp(exponent)
            / np.sqrt(4 * np.pi * lam * kT))


def adiabatic_rate(kT):
    return 1e15 * Omega / (2 * np.pi) * np.exp(-barrier / kT)


assert abs(flux_rate(1e-5, kT) / golden_rate(1e-5, kT) - 1) < 1e-3
assert abs(flux_rate(3.0, kT) / adiabatic_rate(kT) - 1) < 1e-3

# Quantum golden rule: overlaps of displaced oscillator states by diagonalization
size = 500
huang_rhys = lam / phonon
quanta = int(round(drop / phonon))
assert abs(quanta * phonon - drop) < 1e-12
off = -np.sqrt(huang_rhys * np.arange(1, size))
oscillator = (np.diag(np.arange(size) + huang_rhys)
              + np.diag(off, 1) + np.diag(off, -1))
levels, states = np.linalg.eigh(oscillator)
assert np.max(np.abs(levels[:150] - np.arange(150))) < 1e-6


def quantum_golden_rate(V, kT):
    m = np.arange(130)
    weight = np.exp(-m * phonon / kT)
    weight /= weight.sum()
    overlap = np.sum(weight * states[m, m + quanta]**2)
    return 1e15 * 2 * np.pi * V**2 / hbar * overlap / phonon


hot = 6 * phonon
hot_ratio = quantum_golden_rate(1e-5, hot) / flux_rate(1e-5, hot)
assert abs(hot_ratio - 1) < 0.01


# ---------- separating coupling ----------
def separating_coupling(kT):
    return np.sqrt(phonon * np.sqrt(lam * kT) / (2 * np.pi**1.5))


Vc = separating_coupling(kT)
Vc_root = brentq(lambda V: golden_rate(V, kT) - adiabatic_rate(kT), 1e-4, 1)
assert abs(Vc / Vc_root - 1) < 1e-8
transmission_c = flux_rate(Vc, kT) / adiabatic_rate(kT)
V_golden90 = brentq(lambda V: flux_rate(V, kT) / golden_rate(V, kT) - 0.9,
                    1e-4, 0.1)
V_adiabatic90 = brentq(lambda V: flux_rate(V, kT) / adiabatic_rate(kT) - 0.9,
                       1e-3, 1.0)


# ---------- coupling against distance ----------
def decay_constant(m):
    return np.sqrt(2 * m * const.m_e * depth * const.e) / const.hbar * 1e-9


def well_coupling(distance):
    """Half the splitting of two delta wells with unit decay constant."""
    even, odd = [brentq(lambda k: k - 1 - sign * np.exp(-k * distance), 0.5, 1.5,
                        xtol=1e-14) for sign in (1, -1)]
    return (even**2 - odd**2) / 4


well_decay = np.log(well_coupling(8.0) / well_coupling(10.0)) / 2
assert abs(well_decay - 1) < 1e-3
kappa = decay_constant(mass)
d_c = np.log(V0 / Vc) / kappa
d_golden90 = np.log(V0 / V_golden90) / kappa


def adiabatic_barrier(V):
    Q = np.linspace(-0.5, 1.5, 40001) * shift
    lower = (0.5 * (initial_energy(Q) + final_energy(Q))
             - np.sqrt(0.25 * energy_gap(Q)**2 + V**2))
    slope = np.diff(lower)
    minima = np.where((slope[:-1] < 0) & (slope[1:] >= 0))[0] + 1
    maxima = np.where((slope[:-1] > 0) & (slope[1:] <= 0))[0] + 1
    assert len(minima) == 2 and len(maxima) == 1
    return lower[maxima[0]] - lower[minima[0]]


def lowering_factor(V):
    return np.exp((barrier - adiabatic_barrier(V)) / kT)


# ---------- sizes of neglected effects ----------
quantum_factor = quantum_golden_rate(1e-4, kT) / golden_rate(1e-4, kT)
transition_time = np.sqrt(hbar / alpha)
turning_time = np.arctan(np.sqrt(kT) / (Omega * Qc)) / Omega
field_energy = 1e8 * d_c * 1e-9             # 1 MV/cm = 1e8 V/m; result in eV
field_up = golden_rate(Vc, kT, drop + field_energy) / golden_rate(Vc, kT)
field_down = golden_rate(Vc, kT, drop - field_energy) / golden_rate(Vc, kT)
amu_angstrom2 = const.atomic_mass * 1e-20 / (const.e * 1e-30)

# ---------- printed results ----------
print(f"phonon energy {phonon*1e3:.1f} meV; relaxation energy {lam:.2f} eV")
print(f"energy released {drop:.2f} eV; temperature {temperature:.0f} K")
print(f"thermal energy {kT*1e3:.2f} meV; Huang-Rhys factor {huang_rhys:.1f}")
print(f"distance between minima {shift/np.sqrt(amu_angstrom2):.3f} amu^0.5 A")
print(f"crossing position / distance between minima {Qc/shift:.3f}")
print(f"diabatic barrier {barrier*1e3:.2f} meV")
print(f"gap sweep rate at thermal speed {alpha*1e3:.3f} meV/fs")
print("V (meV), P from sweep, P from formula, first order 2 pi g:")
for row in zip(sweep_V * 1e3, P_numeric, P_formula, first_order):
    print("  %.0f  %.5f  %.5f  %.5f" % row)
print(f"largest sweep difference {sweep_error:.1e}")
print(f"largest contour-solution difference {contour_error:.1e}")
print(f"double passage: coherent average {double_numeric:.4f}")
print(f"double passage: 2P(1-P) average {double_formula:.4f}")
print(f"quantum/flux rate at kT = 6 phonons, weak V {hot_ratio:.4f}")
print(f"separating coupling Vc {Vc*1e3:.2f} meV = {Vc*const.e:.3e} J")
print(f"thermal transmission at Vc {transmission_c:.3f}")
print(f"V where flux rate is 0.9 of golden rule {V_golden90*1e3:.2f} meV")
print(f"V where flux rate is 0.9 of adiabatic {V_adiabatic90*1e3:.2f} meV")
print(f"V0 {V0:.2f} eV; trap depth {depth:.2f} eV; mass {mass:.2f} m_e")
print(f"coupling decay constant {kappa:.3f} 1/nm")
print(f"separating distance {d_c:.3f} nm")
print(f"flux rate within 10 percent of golden rule beyond {d_golden90:.3f} nm")
print(f"adiabatic rate, diabatic barrier {adiabatic_rate(kT):.3e} 1/s")
print("d (nm), V (meV), flux rate (1/s), golden rule (1/s), lowering factor:")
for d in (0.8, 1.0, 1.5, 2.0, 3.0):
    V = V0 * np.exp(-kappa * d)
    rate, golden = flux_rate(V, kT), golden_rate(V, kT)
    assert rate < golden and rate < adiabatic_rate(kT)
    print(f"  {d:.1f}  {V*1e3:.4f}  {rate:.3e}  {golden:.3e}"
          f"  {lowering_factor(V):.3f}")
print(f"barrier-lowering factor at Vc {lowering_factor(Vc):.3f}")
print(f"adiabatic barrier at Vc {adiabatic_barrier(Vc)*1e3:.2f} meV")
print(f"quantum/classical golden-rule ratio at 300 K {quantum_factor:.3f}")
print(f"weak-coupling transition time {transition_time:.2f} fs")
print(f"time from crossing to turning point {turning_time:.2f} fs")
print(f"1 MV/cm over separating distance: energy {field_energy*1e3:.1f} meV")
print(f"golden-rate factors for the two field signs {field_up:.3f}, "
      f"{field_down:.3f}")
print(f"back/forward rate ratio {np.exp(-drop/kT):.2e}")
print(f"separating coupling at 400 K {separating_coupling(kB*400)*1e3:.2f} meV")
for m in (0.1, 0.3):
    print(f"separating distance for mass {m:.1f} m_e "
          f"{np.log(V0/Vc)/decay_constant(m):.3f} nm")
print("finished without a failed check")
```

Output:

```
phonon energy 25.0 meV; relaxation energy 1.00 eV
energy released 0.50 eV; temperature 300 K
thermal energy 25.85 meV; Huang-Rhys factor 40.0
distance between minima 3.657 amu^0.5 A
crossing position / distance between minima 0.250
diabatic barrier 62.50 meV
gap sweep rate at thermal speed 8.636 meV/fs
V (meV), P from sweep, P from formula, first order 2 pi g:
  3  0.00990  0.00990  0.00995
  10  0.10464  0.10464  0.11053
  20  0.35733  0.35733  0.44212
  40  0.82942  0.82941  1.76847
  60  0.98129  0.98130  3.97906
largest sweep difference 1.2e-05
largest contour-solution difference 2.0e-08
double passage: coherent average 0.4988
double passage: 2P(1-P) average 0.4991
quantum/flux rate at kT = 6 phonons, weak V 1.0009
separating coupling Vc 19.00 meV = 3.044e-21 J
thermal transmission at Vc 0.482
V where flux rate is 0.9 of golden rule 4.68 meV
V where flux rate is 0.9 of adiabatic 44.52 meV
V0 0.50 eV; trap depth 1.75 eV; mass 0.20 m_e
coupling decay constant 3.031 1/nm
separating distance 1.079 nm
flux rate within 10 percent of golden rule beyond 1.541 nm
adiabatic rate, diabatic barrier 5.388e+11 1/s
d (nm), V (meV), flux rate (1/s), golden rule (1/s), lowering factor:
  0.8  44.2512  4.839e+11  2.923e+12  3.670
  1.0  24.1359  3.310e+11  8.696e+11  2.128
  1.5  5.3029  3.697e+10  4.198e+10  1.191
  2.0  1.1651  2.004e+09  2.026e+09  1.040
  3.0  0.0562  4.722e+06  4.722e+06  1.002
barrier-lowering factor at Vc 1.829
adiabatic barrier at Vc 46.90 meV
quantum/classical golden-rule ratio at 300 K 1.113
weak-coupling transition time 8.73 fs
time from crossing to turning point 11.24 fs
1 MV/cm over separating distance: energy 107.9 meV
golden-rate factors for the two field signs 2.537, 0.315
back/forward rate ratio 3.98e-09
separating coupling at 400 K 20.42 meV
separating distance for mass 0.1 m_e 1.526 nm
separating distance for mass 0.3 m_e 0.881 nm
finished without a failed check
```
